# Persson's contact fraction for a rough elastic pad

A calculation of scratching or removal rate in polishing must decide what a higher down-force does at the pad surface. If it raises the pressure on each contact, a scratch threshold depends on the machine setting. If it mainly makes more contact at an unchanged local pressure, the threshold depends on the pad's stiffness and texture, and the area can be scaled in proportion to the load. Persson's theory gives the second answer at small load, and a formula for the gradual departure from it as the load grows.

## Setting and theorem

A rough pad is pressed by nominal pressure $p_0$ (force divided by nominal area $A_0$) on a smooth, flat wafer. The pad's height $h(\mathbf r)$, measured towards the wafer, has zero mean. The assumptions are as follows.

1. Both bodies are linearly elastic half-spaces, so the pad is much thicker than its longest roughness wavelength. Slopes are small, and there is no friction or adhesion: the contact pressure $\sigma$ is never negative.
2. The height is a Gaussian, isotropic, statistically uniform random field with spectrum $C(q)$, normalized by $\langle h^2\rangle=\int C(q)\,d^2q$.
3. *Closure.* As finer roughness is added, pressure inside the partial contact spreads by the law that holds in full contact, and area that has lost contact does not regain it.

The contact modulus $E^*$ and the rms slope $g$ are defined by

$$\frac1{E^*}=\frac{1-\nu_1^2}{E_1}+\frac{1-\nu_2^2}{E_2},\qquad g^2=\langle|\nabla h|^2\rangle=\int q^2C(q)\,d^2q .$$

The slope is that of the full gradient, not of a line profile. For an isotropic surface the profile's mean-square slope is $g^2/2$.

**Theorem.** Under assumptions 1–3 the real contact area $A$ obeys

$$\frac{A}{A_0}=\operatorname{erf}\!\left(\frac{\sqrt2\,p_0}{E^*g}\right),\qquad \frac{A}{A_0}\simeq\sqrt{\frac8\pi}\,\frac{p_0}{E^*g}\quad(p_0\ll E^*g).$$

Assumption 3 is an approximation, not a consequence of elasticity. Its cost is measured below.

## Lemma 1: pressure needed to flatten a wave

**In full contact, $p(\mathbf q)=\tfrac12E^*q\,h(\mathbf q)$ for $q\neq0$.**

*Proof.* A normal point force $F$ depresses a half-space surface by $(1-\nu^2)F/(\pi Er)$ at distance $r$. The depressions of the two bodies add, so the joint depression is

$$u(\mathbf r)=\frac1{\pi E^*}\int\frac{p(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^2r'.$$

This is a convolution, so we need the Fourier transform of $1/r$. With a damping factor $e^{-\epsilon r}$ and polar coordinates, the factor $r$ in $d^2r$ cancels $1/r$:

$$\int_0^{2\pi}\!d\theta\int_0^\infty\! dr\,e^{-\epsilon r-iqr\cos\theta}
=\int_0^{2\pi}\!\frac{d\theta}{\epsilon+iq\cos\theta}
=\int_0^{2\pi}\!\frac{\epsilon\,d\theta}{\epsilon^2+q^2\cos^2\theta}
=\frac{2\pi}{\sqrt{\epsilon^2+q^2}}.$$

The imaginary part vanished because $\cos\theta$ changes sign under $\theta\to\pi-\theta$. Letting $\epsilon\to0$ gives $2\pi/q$, hence $u(\mathbf q)=2p(\mathbf q)/(E^*q)$. In full contact every bump is pressed flat, so $u$ equals $h$ up to a constant, which affects only $q=0$. Solving for $p$ proves the lemma. ∎

Short waves are stiff: at equal amplitude, the pressure needed to flatten a wave grows as $q$.

## Lemma 2: variance of the full-contact pressure

**In full contact the pressure is Gaussian, with mean $p_0$ and variance $V=E^{*2}g^2/4$.**

*Proof.* The pressure is a linear transform of a Gaussian field, so it is Gaussian. Full contact is here an imagined state in which the surfaces are held together everywhere, with tension allowed where it is needed; the ban on negative pressure enters in Lemma 4. Force balance fixes the mean. Each Fourier component of $h$ is multiplied by $E^*q/2$, so its contribution to the variance is multiplied by the square of that factor:

$$V=\int\frac{E^{*2}q^2}{4}C(q)\,d^2q=\frac{E^{*2}g^2}{4}.\qquad∎$$

## Lemma 3: pressure diffuses as roughness is added

Start with a smooth pad, where the pressure is $p_0$ everywhere, and add the roughness in thin shells of increasing $q$. The accumulated variance $V$ serves as the "time". Let $P(\sigma,V)\,d\sigma$ be the fraction of nominal area with pressure between $\sigma$ and $\sigma+d\sigma$.

**In full contact, $\partial P/\partial V=\tfrac12\,\partial^2P/\partial\sigma^2$.**

*Proof.* Different shells of a uniform Gaussian field are independent. A new shell therefore adds to the pressure a Gaussian increment $\delta$, independent of the pressure already present, with $\langle\delta\rangle=0$ and $\langle\delta^2\rangle=dV$. Thus

$$P(\sigma,V+dV)=\langle P(\sigma-\delta,V)\rangle
=P-\langle\delta\rangle\frac{\partial P}{\partial\sigma}+\frac{\langle\delta^2\rangle}{2}\frac{\partial^2P}{\partial\sigma^2}+O(dV^2).$$

The cubic term vanishes by symmetry, and the quartic one is of order $\langle\delta^4\rangle=3\,dV^2$. Dividing by $dV$ and letting $dV\to0$ gives the equation. ∎

In partial contact this argument is incomplete. The regions that touch are selected by their height, and the pad can bridge valleys without filling them, so the increments there need not have variance $dV$. Assumption 3 keeps the equation for $\sigma>0$ regardless.

## Lemma 4: load balance fixes the boundary condition

**Under assumption 3, $P(0,V)=0$ for $V>0$.**

*Proof.* Regions out of contact carry no load, so $\int_0^\infty\sigma P\,d\sigma=p_0$ for every $V$. Differentiate, insert the diffusion equation and integrate by parts:

$$0=\frac12\int_0^\infty\!\sigma\frac{\partial^2P}{\partial\sigma^2}d\sigma
=\frac12\left[\sigma\frac{\partial P}{\partial\sigma}\right]_0^\infty-\frac12\int_0^\infty\!\frac{\partial P}{\partial\sigma}d\sigma
=\frac12P(0,V).$$

The bracket vanishes at infinity because $P$ decays rapidly, and at zero because of the factor $\sigma$. ∎

Elasticity supports the same condition. At a smooth non-adhesive contact edge the pressure rises as the square root of the distance $s$ from the edge. The area with pressure below $\sigma$ is then proportional to $s\propto\sigma^2$, and its derivative, the density, to $\sigma$, which vanishes at zero pressure.

The wall at $\sigma=0$ absorbs: pressure histories that reach it represent area that has come apart. The contact fraction falls at the rate

$$\frac{d}{dV}\int_0^\infty P\,d\sigma=-\frac12\left.\frac{\partial P}{\partial\sigma}\right|_{0}\le0 .$$

## Proof of the theorem

We must solve the diffusion equation on $\sigma>0$ with $P(0,V)=0$ and $P(\sigma,0)=\delta(\sigma-p_0)$. The function $G(x,V)=e^{-x^2/2V}/\sqrt{2\pi V}$ satisfies

$$\frac{\partial G}{\partial V}=\left(\frac{x^2}{2V^2}-\frac1{2V}\right)G=\frac12\frac{\partial^2G}{\partial x^2}.$$

Subtract an image source at $-p_0$:

$$P(\sigma,V)=\frac{e^{-(\sigma-p_0)^2/2V}-e^{-(\sigma+p_0)^2/2V}}{\sqrt{2\pi V}}.$$

The two terms cancel at $\sigma=0$, and the image starts outside the physical range, so all conditions are met. The solution is unique among decaying ones: the difference $D$ of two solutions obeys $\frac{d}{dV}\int D^2d\sigma=-\int(\partial_\sigma D)^2d\sigma\le0$, so if it starts at zero it stays there.

The contact fraction is the integral of $P$ over $\sigma>0$. Put $a=p_0/\sqrt{2V}$ and substitute $s=(\sigma\mp p_0)/\sqrt{2V}$ in the two terms:

$$\frac A{A_0}=\frac1{\sqrt\pi}\left[\int_{-a}^\infty e^{-s^2}ds-\int_a^\infty e^{-s^2}ds\right]
=\frac1{\sqrt\pi}\int_{-a}^{a}e^{-s^2}ds=\operatorname{erf}a .$$

By Lemma 2, $\sqrt{2V}=E^*g/\sqrt2$, so $a=\sqrt2\,p_0/(E^*g)$.

For the linear law write $x=p_0/(E^*g)$, so that $a=\sqrt2\,x$. Since $1-s^2\le e^{-s^2}\le1$, integration from 0 to $a$ gives

$$\frac{2}{\sqrt\pi}\left(a-\frac{a^3}3\right)\le\operatorname{erf}a\le\frac{2a}{\sqrt\pi}.$$

The upper bound equals $\sqrt{8/\pi}\,x$. Relative to it, the contact fraction falls short by at most $a^2/3=2x^2/3$, which vanishes as $x\to0$. ∎

**Remark: the opposite limit.** For $a\gg1$, integration by parts gives $\int_a^\infty e^{-s^2}ds\simeq e^{-a^2}/(2a)$, so

$$1-\frac A{A_0}\simeq\frac{e^{-a^2}}{a\sqrt\pi},\qquad a^2=\frac{2p_0^2}{E^{*2}g^2}.$$

In this model the open area falls very fast with load but never reaches zero, because the Gaussian full-contact pressure has rare negative values however large its mean.

## Corollary: local pressure at small load

Combining the exponentials in $P$ gives

$$P=\frac{2}{\sqrt{2\pi V}}\,e^{-(\sigma^2+p_0^2)/2V}\sinh\frac{\sigma p_0}{V}.$$

For $p_0\ll\sqrt V$ and $\sigma p_0\ll V$, replace $\sinh y$ by $y$ and drop $p_0^2$ in the exponent. Dividing by the contact fraction, $p_0\sqrt{2/(\pi V)}$, gives the pressure density within the contact:

$$\frac{P}{A/A_0}\simeq\frac{\sigma}{V}e^{-\sigma^2/2V}.$$

The load has cancelled. The share of contact area above pressure $s$ is $e^{-s^2/2V}$, and the mean contact pressure is

$$\bar\sigma=\int_0^\infty\frac{\sigma^2}{V}e^{-\sigma^2/2V}d\sigma=\sqrt{\frac{\pi V}2}=\sqrt{\frac\pi8}\,E^*g .$$

This is the physical content of linear growth: in the model, more load makes more contact with the same distribution of pressure.

## Lemma 5: slope of a self-affine pad

Let $C=C_0q^{-2-2H}$ between $q_L=2\pi/\lambda_L$ and $\zeta q_L=2\pi/\lambda_s$, and zero elsewhere, with $0<H<1$. Using $d^2q=2\pi q\,dq$,

$$\langle h^2\rangle=2\pi C_0\,q_L^{-2H}\frac{1-\zeta^{-2H}}{2H},\qquad
g^2=2\pi C_0\,q_L^{2-2H}\frac{\zeta^{2-2H}-1}{2-2H}.$$

Division eliminates $C_0$:

$$g=q_Lh_{\rm rms}\sqrt{\frac{H}{1-H}\,\frac{\zeta^{2-2H}-1}{1-\zeta^{-2H}}}.$$

At fixed $h_{\rm rms}$ and $\lambda_L$ the slope grows without limit as $\lambda_s\to0$. A contact fraction therefore has meaning only together with the shortest wavelength included.

## Example: a wet polyurethane pad on GaN

The following are rough typical values: pad modulus 100 MPa and Poisson ratio 0.4; GaN modulus 300 GPa and Poisson ratio 0.2; $p_0=35$ kPa; $h_{\rm rms}=2$ µm; $H=0.8$; wavelengths from 20 to 200 µm.

The pad contributes $0.84/100=0.0084$ MPa$^{-1}$ to $1/E^*$, and GaN only 0.04% of the total. The wafer is effectively rigid and $E^*=119$ MPa. With $\zeta=10$ and $q_Lh_{\rm rms}=0.0628$,

$$g=0.0628\sqrt{4\,\frac{10^{0.4}-1}{1-10^{-1.6}}}=0.157,\qquad E^*g=18.6\ \text{MPa}.$$

The load ratio is $x=0.035/18.6=0.00188$, and

$$\frac A{A_0}=1.596\times0.00188=0.0030=0.30\%,\qquad \bar\sigma=\frac{0.035}{0.0030}\approx11.7\ \text{MPa}.$$

The linear law exceeds the error function by two parts in a million here. Solving numerically for the load at which the error function lies 5% below the linear law gives $x=0.28$, or $p_0=5.2$ MPa, about 150 times the working pressure. Within the theory, the area may safely be scaled with load.

## Remark: what the closure costs

The contact problem can also be solved without assumption 3. Two periodic surfaces, 400 µm wide, were built with the example's spectrum and random phases. On a grid of 216 × 216 points, the response of Lemma 1 was used to find the pressure that is nowhere negative, has the required mean and leaves no overlap, by a constrained conjugate-gradient method. A grid half as fine gave a linear extrapolation of the area to zero point spacing. The discrete set of waves gives these samples a slope of 0.143, so the comparison is made at equal $p_0/(E^*g)$, with $g$ taken from the sample.

| $p_0/(E^*g)$ | theory, % | numerical, % | ratio |
|---|---|---|---|
| 0.0019 | 0.30 | 0.59 | 2.0 |
| 0.02 | 3.2 | 4.8 | 1.5 |
| 0.04 | 6.4 | 9.0 | 1.4 |
| 0.40 | 57.6 | 62.9 | 1.1 |

The theory gives too little contact at all four loads, and the discrepancy shrinks towards full contact, where the diffusion law is exact. Doubling the load from 0.02 to 0.04 multiplies the numerical area by about 1.9, not 2, so growth is close to linear but slower. The last digits are not converged: for one sample, a grid twice as fine lowers the extrapolated area at 0.04 by 0.2 percentage points and this factor by 0.04. Between the first two rows the load rises by a factor of 10.6 and the area by 8.2.

The lowest row is a rough figure: a box two long wavelengths wide has few high peaks, and only about 300 grid points per sample, in three or four patches, are in contact. Grid refinement moves it little (0.59 to 0.60%), but the choice of sample moves it a lot. Ten surfaces of this size give 0.35 to 0.66%, with mean 0.49% (ratio about 1.6), and three surfaces 800 µm wide give 0.42 to 0.52%. The two samples in the table lie on the high side, so the factor 8.2 is not a converged number. A fixed set of separate, equal spherical contacts sharing the load evenly would give an area growing as the two-thirds power of load, while new peaks coming into contact speed the growth. In so small a box the outcome varies: doubling the example's load multiplies the area by 1.6 to 2.3 over the ten surfaces, 2.0 on average, so slower-than-linear growth at this load is not established.

For the example, the theory's 0.30% should be read as a fraction between roughly 0.3 and 0.7%, and the mean contact pressure as 5 to 12 MPa, before the material effects below.

## Remark: the model beside a real pad

The modulus chosen suits a soft, wet pad; hard pads can be several times stiffer, which lowers the area in inverse proportion. The assumption of a uniform elastic solid is clearly broken. A polishing pad is porous, and its asperities are made of the denser wall material. Open pores also skew the distribution of heights, so the Gaussian assumption is doubtful too. If the Young's modulus of the porous pad as a whole scales as the square of its density, a porosity of 0.3 implies a wall contact modulus of $119/0.7^2=243$ MPa at equal Poisson ratio. Using this modulus at every wavelength lowers the theoretical contact fraction from 0.30 to 0.15%. That is a limiting case, because long waves deform the porous pad as a whole.

Plastic flow is linked to this. For a rough hardness of 30 MPa and $\sqrt V=E^*g/2=9.3$ MPa, the theory puts the share of contact area above the hardness at $e^{-(30/9.3)^2/2}\approx0.6\%$. With the wall modulus and the same hardness it gives 29%, a warning that an elastic theory may then be unsafe. Both shares rest on the theory's pressure distribution. The numerical solutions give markedly lower pressures. At the example's load the pressure in the two samples peaks near $E^*g$, so no point reaches the hardness ($1.6E^*g$). At the load ratio of the wall-modulus case, three 800 µm samples put 2 to 8% of the contact above the hardness ($0.79E^*g$), not 29%. Samples this small cannot show rare high peaks, but the theory's shares are too high for them.

Finer texture matters as much. Extending the spectrum to 2 µm, with $h_{\rm rms}$, $H$ and $\lambda_L$ held fixed, raises the slope to 0.29 and lowers the fraction to 0.16%.

Adhesion acts the other way. A circular patch of radius $a_c$ pulled as a flat punch by force $F$ moves by $F/(2E^*a_c)$. At fixed force the total potential is $-F^2/(4E^*a_c)$. Its derivative with respect to $a_c$, divided by $2\pi a_c$, is the energy released per unit area peeled, $F^2/(8\pi E^*a_c^3)$. Equating this to the work of adhesion $w$ gives a mean tension

$$\frac{F}{\pi a_c^2}=\sqrt{\frac{8E^*w}{\pi a_c}}=1.7\ \text{MPa}$$

for a rough $w=0.05$ J/m² and $a_c=\lambda_s/4=5$ µm. This is 15% of the theory's mean contact pressure, and up to about twice that share if the numerical contact area is used. The radius is an assumption: the numerical patches at this load have equivalent radii of 6 to 10 µm, which lowers the tension to between 1.6 and 1.3 MPa.

The slurry also exerts pressure. In a one-dimensional film of thickness $b(x)$, with viscosity $\eta$ and sliding speed $U$, the Reynolds equation integrates to $dp/dx=6\eta U(b-b_m)/b^3$, where the constant $b_m$ makes the pressure periodic. Take $\eta=1$ mPa s, $U=0.5$ m/s, a 200 µm cosine of rms height 2 µm, and the mean gap of 4.6 µm found numerically at the lowest load. Numerical integration then gives a pressure amplitude of 4 kPa, or 12% of $p_0$. The figure is sensitive to the gap, which ranges from 3.9 to 5.1 µm between samples and moves the amplitude between about 9 and 3 kPa. This local swing is not a net lift, so it does not give the share of the load carried by the slurry. It does show that local fluid pressures are not negligible beside $p_0$. Abrasive particles trapped in the contacts also carry load, and their effect is not estimated here.

Within the elastic model of this pad, then, linear scaling with load is a better-founded use of the theorem than the absolute contact fraction, which differs by up to about a factor of two from the numerical solution for two small samples and changes by similar factors with wall stiffness and the choice of shortest wavelength.
